# Shot-noise limit of the polarisation angle from a four-pixel mosaic

## Statement

Four pixels behind linear analysers at $0^\circ$, $45^\circ$, $90^\circ$ and $135^\circ$ record the electron counts $n_0$, $n_{45}$, $n_{90}$ and $n_{135}$. The light has degree of linear polarisation $P$ and polarisation angle $\varphi$, and the four pixels together collect $N_e$ electrons on average. The *difference estimator* of the angle is

$$\hat\varphi=\tfrac12\arg\left[(n_0-n_{90})+i\,(n_{45}-n_{135})\right]. \tag{1}$$

Under the premises listed below, four results hold, with angles in radians.

**Ideal analysers.** To leading order in $1/N_e$, the standard deviation of $\hat\varphi$ is independent of $\varphi$ and equals

$$\sigma_\varphi=\frac{1}{P\sqrt{2N_e}}. \tag{2}$$

**Finite extinction ratio.** If the four analysers have the same extinction ratio $X$, then $P$ is replaced by an effective degree of polarisation $p$:

$$\sigma_\varphi=\frac{1}{p\sqrt{2N_e}},\qquad p=P\,\frac{X-1}{X+1}. \tag{3}$$

**Small-error condition.** At fixed $p$, the mean square of the angle error $\delta\varphi=\hat\varphi-\varphi$ is

$$\langle\delta\varphi^2\rangle=\frac{1}{2N_ep^2}\left[1+\frac{2\,(1-p^2\sin^24\varphi)}{N_ep^2}+O(N_e^{-2})\right], \tag{4}$$

so the first correction to (3) is small when $N_ep^2\gg2$.

**Lower bound.** For $p<1$, with $N_e$, $P$ and $\varphi$ all unknown, no locally unbiased estimator of the angle has a standard deviation below

$$\sigma_{\mathrm{CR}}=\sigma_\varphi\sqrt{1-\tfrac12p^2\sin^24\varphi}. \tag{5}$$

Equation (3) is thus the shot-noise limit of the difference estimator at every angle. It coincides with the lower bound when the polarisation lies along one of the analyser axes.

## Premises and conventions

1. **Light.** The light falls at normal incidence and has the same intensity and polarisation on all four pixels. Its degree of linear polarisation satisfies $0<P\le1$.
2. **Analysers.** Each analyser has the intensity transmittance $T_\parallel$ for the field along its axis and $T_\perp$ for the field across it. Both values are common to the four analysers. The extinction ratio is $X=T_\parallel/T_\perp>1$, and an ideal analyser is the limit $T_\perp\to0$, or $X\to\infty$.
3. **Pixels.** The pixels have equal areas, exposure times and quantum efficiencies. Their response is linear and independent of polarisation, and they exchange neither light nor charge.
4. **Noise.** The four counts are independent Poisson variables. There is no dark charge, read noise or quantisation noise.

The $x$ axis lies along the $0^\circ$ analyser and the $y$ axis along the $90^\circ$ analyser. Angles increase from $x$ towards $y$. A polarisation angle is defined modulo $\pi$, so the error $\delta\varphi$ is taken in the interval $(-\pi/2,\pi/2]$. If both differences in (1) vanish, $\hat\varphi$ is set to zero.

The number $N_e$ counts electrons collected behind the analysers, so it already includes the transmittance and the quantum efficiency. Angle brackets denote averages over the counting statistics, and an overbar denotes a time average of the optical field.

## Proof

### Step 1. Intensity behind one analyser

Let $E_x$ and $E_y$ be the complex field amplitudes, scaled so that their squared moduli are intensities. The three Stokes parameters needed here are

$$S_0=\overline{|E_x|^2}+\overline{|E_y|^2},\qquad S_1=\overline{|E_x|^2}-\overline{|E_y|^2},\qquad S_2=2\,\mathrm{Re}\,\overline{E_xE_y^*}.$$

They define $P$ and $\varphi$ through $S_1=S_0P\cos2\varphi$ and $S_2=S_0P\sin2\varphi$.

The field component along an axis at angle $\theta$ is $E_x\cos\theta+E_y\sin\theta$. Squaring, averaging and using the double-angle formulas gives its intensity,

$$I_\parallel=\tfrac12\left(S_0+S_1\cos2\theta+S_2\sin2\theta\right)=\tfrac12S_0\left[1+P\cos2(\theta-\varphi)\right].$$

The circular part of the polarisation, which is carried by the imaginary part of $\overline{E_xE_y^*}$, does not enter. The component across the axis follows from $\theta\to\theta+\pi/2$, which reverses the sign of the cosine:

$$I_\perp=\tfrac12S_0\left[1-P\cos2(\theta-\varphi)\right].$$

The two components are orthogonal, so their transmitted intensities add. By premise 2,

$$I(\theta)=T_\parallel I_\parallel+T_\perp I_\perp=\frac{T_\parallel+T_\perp}{2}\,S_0\left[1+DP\cos2(\theta-\varphi)\right], \tag{6}$$

where

$$D=\frac{T_\parallel-T_\perp}{T_\parallel+T_\perp}=\frac{X-1}{X+1}.$$

The extinction ratio changes the depth of the modulation from $P$ to $p=DP$ and leaves its phase unchanged.

### Step 2. Mean counts

By premises 1 and 3, the mean count $\mu_k=\langle n_k\rangle$ of each pixel is $I(\theta_k)$ times a factor common to all four. At the four analyser angles, $\cos2(\theta-\varphi)$ takes the values $\cos2\varphi$, $\sin2\varphi$, $-\cos2\varphi$ and $-\sin2\varphi$. These sum to zero, so the condition $\sum_k\mu_k=N_e$ fixes the prefactor of the bracket in (6) at $N_e/4$. With $q=p\cos2\varphi$ and $u=p\sin2\varphi$,

$$\begin{aligned}\mu_0&=\frac{N_e}{4}(1+q), &\qquad \mu_{90}&=\frac{N_e}{4}(1-q),\\ \mu_{45}&=\frac{N_e}{4}(1+u), & \mu_{135}&=\frac{N_e}{4}(1-u).\end{aligned} \tag{7}$$

Each pair of crossed analysers collects $N_e/2$ electrons on average, whatever the polarisation.

### Step 3. Signal and noise of the differences

Define $Q=n_0-n_{90}$ and $U=n_{45}-n_{135}$. From (7),

$$\langle Q\rangle=A\cos2\varphi,\qquad \langle U\rangle=A\sin2\varphi,\qquad A=\frac{N_ep}{2}. \tag{8}$$

The mean of $Q+iU$ is therefore $Ae^{2i\varphi}$. Applied to the mean counts, (1) returns $\varphi$ without any knowledge of $P$, $X$ or $N_e$.

The variance of a Poisson variable equals its mean, and the variances of independent variables add in a difference. Hence

$$\operatorname{Var}Q=\mu_0+\mu_{90}=\frac{N_e}{2},\qquad \operatorname{Var}U=\mu_{45}+\mu_{135}=\frac{N_e}{2}. \tag{9}$$

The differences $Q$ and $U$ involve different pixels, so they are independent and their covariance vanishes.

### Step 4. Angle error to leading order

Write $\delta Q=Q-\langle Q\rangle$ and $\delta U=U-\langle U\rangle$. Factoring out the mean gives

$$Q+iU=Ae^{2i\varphi}\,(1+a+ib),$$

with the relative fluctuations along and across the mean direction

$$a=\frac{\delta Q\cos2\varphi+\delta U\sin2\varphi}{A},\qquad b=\frac{-\delta Q\sin2\varphi+\delta U\cos2\varphi}{A}. \tag{10}$$

Both have zero mean. Since $\delta Q$ and $\delta U$ are independent and have equal variances, (8) and (9) give

$$\langle a^2\rangle=\langle b^2\rangle=\frac{N_e/2}{A^2}=\frac{2}{N_ep^2}\equiv\varepsilon^2,\qquad \langle ab\rangle=0. \tag{11}$$

The argument of a product is the sum of the arguments, so $2\,\delta\varphi=\arg(1+a+ib)$. For $|a+ib|<1$ this is the imaginary part of the series for $\ln(1+a+ib)$:

$$2\,\delta\varphi=b-ab+a^2b-\tfrac13b^3+\dots \tag{12}$$

To first order $\delta\varphi=b/2$, and therefore

$$\sigma_\varphi=\frac{\varepsilon}{2}=\frac12\sqrt{\frac{2}{N_ep^2}}=\frac{1}{p\sqrt{2N_e}}.$$

This proves (3). For ideal analysers $D=1$ and $p=P$, which gives (2).

At fixed $N_e$, a finite extinction ratio thus multiplies the uncertainty by $1/D=(X+1)/(X-1)$. Solving (3) for the count shows that a target uncertainty $\sigma_\varphi$ requires

$$N_e=\frac{1}{2P^2\sigma_\varphi^2}\left(\frac{X+1}{X-1}\right)^2 \tag{13}$$

electrons, which is $1/D^2$ times the number needed with ideal analysers.

### Step 5. The next order

At fixed $p$, the Chernoff bound for Poisson variables makes the probability of $|a+ib|>1/2$ fall exponentially with $N_e$. Because $|\delta\varphi|\le\pi/2$, such outcomes contribute to no power of $1/N_e$. The expansion in $1/N_e$ can therefore be found by averaging the series term by term. The square of (12), through fourth order, is

$$4\,\delta\varphi^2=b^2-2ab^2+3a^2b^2-\tfrac23b^4+\dots \tag{14}$$

Every cumulant of a Poisson variable equals its mean, and cumulants of independent variables add. A joint cumulant of $a$ and $b$ of order $j\ge2$ is then proportional to $N_e/A^j$, that is, to $N_e^{1-j}$. Moments are sums of products of cumulants. Those of third and fourth order are consequently $O(N_e^{-2})$, and those of fifth and sixth order are $O(N_e^{-3})$.

A third cumulant changes sign with its variable, so

$$\langle\delta Q^3\rangle=\mu_0-\mu_{90}=A\cos2\varphi,\qquad \langle\delta U^3\rangle=\mu_{45}-\mu_{135}=A\sin2\varphi.$$

The mixed third moments of $\delta Q$ and $\delta U$ vanish by independence. Inserting (10) and using $1/A^2=p^2\varepsilon^4$ gives

$$\langle ab^2\rangle=\frac{2\sin^22\varphi\,\cos^22\varphi}{A^2}=\tfrac12p^2\varepsilon^4\sin^24\varphi.$$

Up to terms of order $N_e^{-3}$, the fourth moments are sums of products of the second moments (11), so $\langle a^2b^2\rangle=\varepsilon^4$ and $\langle b^4\rangle=3\varepsilon^4$. The average of (14) becomes

$$4\langle\delta\varphi^2\rangle=\varepsilon^2-p^2\varepsilon^4\sin^24\varphi+3\varepsilon^4-2\varepsilon^4+O(N_e^{-3}).$$

Dividing by 4 and substituting $\varepsilon^2=2/(N_ep^2)$ proves (4). Since $p\le1$, the relative correction $\varepsilon^2(1-p^2\sin^24\varphi)$ lies between zero and $\varepsilon^2$.

In the average of (12) itself, $\langle b\rangle$ and $\langle ab\rangle$ vanish. The bias of $\hat\varphi$ is therefore $O(N_e^{-2})$, and the variance equals the mean square error to the order shown in (4).

### Step 6. The Cramér–Rao bound

Let $p<1$, so that all four means in (7) are positive. By premise 4 the log-likelihood is $\sum_k(n_k\ln\mu_k-\mu_k)$, apart from a term free of the parameters. Its derivative with respect to a parameter $\lambda_i$ is $\sum_k(n_k/\mu_k-1)\,\partial\mu_k/\partial\lambda_i$. The covariance matrix of these derivatives is the Fisher information,

$$F_{ij}=\sum_k\frac{1}{\mu_k}\frac{\partial\mu_k}{\partial\lambda_i}\frac{\partial\mu_k}{\partial\lambda_j}.$$

Take $N_e$, $q$ and $u$ as the parameters, which is equivalent to taking $N_e$, $P$ and $\varphi$ at a given $X$. The element linking $q$ and $u$ vanishes because no pixel depends on both. The elements linking $N_e$ to $q$ or $u$ vanish because the two pixels of a crossed pair contribute with opposite signs. The matrix is thus diagonal, with

$$F_{NN}=\frac{1}{N_e},\qquad F_{qq}=\frac{N_e}{4}\left(\frac{1}{1+q}+\frac{1}{1-q}\right)=\frac{N_e}{2(1-q^2)},\qquad F_{uu}=\frac{N_e}{2(1-u^2)}.$$

The angle $\varphi=\tfrac12\arg(q+iu)$ has the derivatives $\partial\varphi/\partial q=-u/(2p^2)$ and $\partial\varphi/\partial u=q/(2p^2)$. An estimator is locally unbiased if its mean equals the angle at the true parameter values and follows it to first order around them. The Cramér–Rao inequality bounds the variance of such an estimator from below by

$$\sigma_{\mathrm{CR}}^2=\frac{1}{4p^4}\left(\frac{u^2}{F_{qq}}+\frac{q^2}{F_{uu}}\right)=\frac{p^2-2q^2u^2}{2N_ep^4}. \tag{15}$$

With $2q^2u^2=\tfrac12p^4\sin^24\varphi$, this proves (5). The ratio $\sigma_{\mathrm{CR}}/\sigma_\varphi$ equals 1 when $\varphi$ is a multiple of $\pi/4$. It takes its smallest value, $\sqrt{1-p^2/2}$, midway between two analyser axes, and so stays above $1/\sqrt2$.

To leading order the bound is reached by normalising each pair with its own sum:

$$\hat q=\frac{n_0-n_{90}}{n_0+n_{90}},\qquad \hat u=\frac{n_{45}-n_{135}}{n_{45}+n_{135}},\qquad \tilde\varphi=\tfrac12\arg(\hat q+i\hat u). \tag{16}$$

A ratio is set to zero if its pair collects no electron. First-order propagation of the Poisson variances gives

$$\operatorname{Var}\hat q=\frac{4\mu_0\mu_{90}}{(\mu_0+\mu_{90})^3}=\frac{2(1-q^2)}{N_e}=\frac{1}{F_{qq}},$$

and likewise $\operatorname{Var}\hat u=1/F_{uu}$. The two ratios are independent, so propagating their variances to $\tilde\varphi$ reproduces (15).

## Numerical illustration

A glass-stress camera that obeys premises 1–4 receives light from a glass plate with $P=$ 0.9. Its analysers have $X=$ 300, and one four-pixel cell collects $N_e=$ 40000 electrons on average. Then $D=$ 0.9934 and $p=$ 0.8940.

By (8) and (9), the mean signal has the length $A=$ 17880 electrons, and each difference has a standard deviation of 141 electrons. The expansion parameter is $\varepsilon^2=$ 6.26 × 10⁻⁵, which is also the upper limit of the relative correction in (4). For a polarisation angle $\varphi=\pi/8$, the mean counts (7) are $\mu_0=\mu_{45}=$ 16322 and $\mu_{90}=\mu_{135}=$ 3678, and the correction is 1.26 × 10⁻⁵.

| Case | Equation | Uncertainty (rad) | Uncertainty (degrees) |
|---|---|---|---|
| Difference estimator, ideal analysers, any angle | (2) | 0.003928 | 0.2251 |
| Difference estimator, given $X$, any angle | (3) | 0.003955 | 0.2266 |
| Pair-normalised estimator (16), given $X$, $\varphi=\pi/8$ | (5) | 0.003064 | 0.1756 |

The finite extinction ratio raises the uncertainty of the difference estimator by 0.669 %. By (13), recovering the value for ideal analysers takes 40537 electrons, an increase of 1.34 %. With the given 40000 electrons, one cell determines the polarisation angle through (1) with a shot-noise uncertainty of 0.227 degrees.